# Is it safe to pull $V$ out of the multiphonon capture rate for a deep level in GaAs?

## Question

I describe nonradiative electron capture at a deep level in GaAs with two effective phonon modes, one acoustic and one LO. The rate comes from the Lax and Kubo–Toyozawa generating function,

$$
k=\frac{|V|^2}{\hbar^2}\int_{-\infty}^{\infty}\!dt\;
\exp\Big\{\frac{i\,\Delta E\,t}{\hbar}-\sum_j S_j\big[(2n_j+1)-(n_j+1)e^{-i\omega_j t}-n_j e^{i\omega_j t}\big]\Big\},
$$

where $\Delta E$ is the electronic energy released, $S_j$ are the Huang–Rhys factors and $n_j$ the Bose occupations. The lineshape has mean $\sum_j S_j\hbar\omega_j$ and variance $\sum_j S_j(\hbar\omega_j)^2\coth(\hbar\omega_j/2k_BT)$.

The electronic coupling $V$ stands in front as a constant, although the atoms move during capture. At which step does this enter? If $V$ depends weakly on the coordinates, what is the first correction, and does it matter for a level near mid-gap?

## Answer

**Short version.** The constant $V$ is the Condon approximation. If $V$ is linear in the coordinates, each phonon line gets multiplied by a simple factor that depends on the number of phonons emitted beyond $S_j$. Capture at a mid-gap level releases many phonons. In the model below, a coupling that changes by 3.0 % per unit of dimensionless displacement changes the rate by 30 % at first order.

### Conventions

Let $x_j$ and $P_j$ be the dimensionless coordinate and momentum of mode $j$, with $[x_j,P_j]=i$. The initial vibrational Hamiltonian is

$$H_i=\sum_j\tfrac12\hbar\omega_j(P_j^2+x_j^2).$$

The final one has the same frequencies and displaced minima,

$$H_f=\sum_j\tfrac12\hbar\omega_j\big[P_j^2+(x_j+d_j)^2\big],\qquad d_j=\sqrt{2S_j}.$$

The direction of each $x_j$ is chosen so that the final minimum lies at $-d_j$. The energy $\Delta E$ is measured between the two minima. The modes are in thermal equilibrium in the initial state, and $V$ acts to lowest order.

### Where the assumption enters

The golden rule reads

$$
k=\frac{2\pi}{\hbar}\sum_{i,f}\rho_i\,|\langle f|V(x)|i\rangle|^2\,\delta(\Delta E+E_i-E_f),
$$

where $|i\rangle$ and $|f\rangle$ are vibrational states, $E_i$ and $E_f$ their vibrational energies, and $\rho_i$ the thermal weights.

The Condon step replaces $\langle f|V(x)|i\rangle$ by $V_0\langle f|i\rangle$, with $V_0=V(0)$ real. Writing the delta function as a time integral then gives

$$
k_0=\frac{V_0^2}{\hbar^2}\int_{-\infty}^{\infty}\! dt\,e^{i\Delta E t/\hbar}\,G(t),\qquad
G(t)=\big\langle e^{iH_it/\hbar}e^{-iH_ft/\hbar}\big\rangle .
$$

From here on, the calculation concerns oscillators alone. For one mode, $H_f=DH_iD^\dagger$ with $D=e^{idP}$, and therefore

$$
e^{iH_it/\hbar}e^{-iH_ft/\hbar}=e^{idP(t)}e^{-idP},\qquad P(t)=P\cos\omega t-x\sin\omega t .
$$

Since $[P(t),P]=-i\sin\omega t$, combining the exponentials produces the factor $e^{-iS\sin\omega t}$. The remaining exponent is linear in $x$ and $P$, so its thermal average is Gaussian. With $\langle (P(t)-P)^2\rangle=(2n+1)(1-\cos\omega t)$,

$$
G(t)=\exp\{-S(2n+1)(1-\cos\omega t)-iS\sin\omega t\}.
$$

This is the bracket in your formula, written with real functions. The product over modes gives the sum in the exponent.

### Dropping it: one commutator-free identity

Now let the coupling be linear,

$$V(x)=V_0\Big(1+\sum_j\eta_jx_j\Big).$$

We need $\langle f|x_j|i\rangle$. For a single mode, the difference of the Hamiltonians is itself linear in the coordinate:

$$H_f-H_i=\hbar\omega\,(d\,x+S).$$

Take the matrix element between $\langle f|$ and $|i\rangle$. On the left, $H_f$ acts on its eigenstate $\langle f|$ and $H_i$ on its eigenstate $|i\rangle$. This gives $(E_f-E_i)\langle f|i\rangle=p\,\hbar\omega\,\langle f|i\rangle$, where $p$ is the net number of phonons emitted. Hence

$$
\boxed{\;\langle f|x|i\rangle=\frac{p-S}{d}\,\langle f|i\rangle\;}
$$

With several modes, the overlaps of the other modes multiply both sides, so the identity holds mode by mode. The squared matrix element becomes

$$
|\langle f|V|i\rangle|^2=V_0^2\,(1+y_p)^2\,|\langle f|i\rangle|^2,\qquad
y_p=\sum_j\eta_j\,\frac{p_j-S_j}{\sqrt{2S_j}} .
$$

The factor depends on the phonon numbers $p_j$ and on nothing else about the two states. The thermal sum at fixed $p_j$ can therefore be done as before.

For one mode this has a direct geometrical meaning. The curves $\Delta E+\tfrac12\hbar\omega x^2$ and $\tfrac12\hbar\omega(x+d)^2$ cross where $\hbar\omega(dx+S)=\Delta E$. At $\Delta E=p\hbar\omega$ this is $x=(p-S)/d$. The linear coupling is thus evaluated at the crossing point of the two curves, while the Condon formula with $V_0$ evaluates it at the initial minimum.

### The first correction in the time integral

Let $W_p$ be the weight of the $p$-phonon line of one mode, so that $G(t)=\sum_pW_pe^{-ip\omega t}$. Multiplying $W_p$ by $p$ amounts to applying $i\,d/d(\omega t)$ to $G$:

$$
\sum_p p\,W_pe^{-ip\omega t}=S\big[(n+1)e^{-i\omega t}-n e^{i\omega t}\big]G(t).
$$

Expanding $(1+y_p)^2=1+2y_p+y_p^2$ and keeping the linear term, we get

$$
\boxed{\;k_1=\frac{V_0^2}{\hbar^2}\int_{-\infty}^{\infty}\!dt\,e^{i\Delta Et/\hbar}G(t)\sum_j\eta_j\sqrt{2S_j}\,\big[(n_j+1)e^{-i\omega_jt}-n_je^{i\omega_jt}-1\big]\;}
$$

where $G$ is now the product over all modes. The correction $k_1$ vanishes when all $\eta_j=0$, which restores your formula.

### What happens to the moments

The logarithm of $G$ gives the cumulants of $p_j$. The first is $S_j$, the second is $S_j\coth(\hbar\omega_j/2k_BT)$ and the third is again $S_j$. Weighting the lines with $1+2y_p$ leaves the total weight unchanged, because $\langle p_j-S_j\rangle=0$. To first order in $\eta_j$, the mean and variance shift by

$$
\delta M=\sum_j\eta_j\sqrt{2S_j}\,\hbar\omega_j\coth\frac{\hbar\omega_j}{2k_BT},\qquad
\delta(\text{variance})=\sum_j\eta_j\sqrt{2S_j}\,(\hbar\omega_j)^2 .
$$

With the square kept in full, the total weight relative to the Condon case is $1+\tfrac12\sum_j\eta_j^2\coth(\hbar\omega_j/2k_BT)$.

### Numbers for the GaAs model

**Energies.** The temperature is 300 K. The compiled gap is 1.42 eV (300 K; Wing 2021). I assume a level at mid-gap that captures an electron from the conduction-band edge, so $\Delta E$ is half the gap, 0.710 eV. The compiled LO wavenumber is 293 cm⁻¹ (Peng Han 2011), which gives $\hbar\omega_L=$ 36.3 meV.

**Model parameters.** The following values are assumed:

- acoustic phonon energy $\hbar\omega_a=$ 10 meV
- Huang–Rhys factors $S_a=$ 3 and $S_L=$ 6
- coupling slopes $\eta_a=\eta_L=\eta=$ 0.03
- a Gaussian energy spread $\sigma=$ 8 meV

The spread is needed because two sharp modes give a series of delta functions rather than a finite rate at a chosen $\Delta E$. It replaces each delta function by a normalised Gaussian of standard deviation $\sigma$, which puts a factor $e^{-\sigma^2t^2/2\hbar^2}$ into both time integrals. The moments quoted below belong to the lines before this broadening.

For each mode the line weights are

$$
W_p=e^{-S(2n+1)}\,e^{p\hbar\omega/2k_BT}\,I_p\big(2S\sqrt{n(n+1)}\big),
$$

with $I_p$ the modified Bessel function. Let $\langle\cdot\rangle_{\Delta E}$ denote the average over pairs $(p_a,p_L)$ with weight

$$W_{p_a}W_{p_L}\exp\!\big[-(\Delta E-p_a\hbar\omega_a-p_L\hbar\omega_L)^2/2\sigma^2\big].$$

Then

$$
\frac{k_1}{k_0}=2\langle y_p\rangle_{\Delta E}=2\eta\,(X_a+X_L),\qquad X_j=\Big\langle\frac{p_j-S_j}{\sqrt{2S_j}}\Big\rangle_{\Delta E}.
$$

The averages come out as follows.

| Mode | Mean phonons emitted | $X_j$ | Contribution to $k_1/k_0$ |
|---|---|---|---|
| acoustic | 6.85 | 1.57 | 9.42 % |
| LO | 17.6 | 3.35 | 20.1 % |
| sum | | 4.92 | 29.5 % |

The LO mode supplies the larger part. With both slopes positive, the coupling grows away from the final minimum and capture becomes faster. With both signs reversed, the first-order term reverses too.

Keeping the whole factor $(1+y_p)^2$ gives $k/k_0=$ 1.32 for positive slopes and 0.728 for negative ones. The quadratic part, $\langle y_p^2\rangle_{\Delta E}=$ 0.0234, is less than a fifth of the first-order term.

The assumed spread hardly controls this result: halving $\sigma$ gives a first-order correction of 29.6 %.

### Why the moments give little warning

For the same parameters, the mean of the lineshape is 248 meV and its shift is 10.1 meV, or 4.06 %. The variance changes by 0.987 %. The total weight, with the square included, changes by 0.310 %.

The rate reacts more than four times as strongly as the mean, in relative terms. The reason follows from the identity for $x$. Summed over modes, it says

$$
\sum_j\hbar\omega_j\sqrt{2S_j}\;\frac{p_j-S_j}{\sqrt{2S_j}}=\sum_jp_j\hbar\omega_j-M ,\qquad M=\sum_jS_j\hbar\omega_j .
$$

The displacements at which the coupling is sampled are tied to the distance between the emitted phonon energy and the mean. Here $\Delta E$ lies 3.82 standard deviations above $M$. The total weight and the low moments average over the whole line, whereas capture picks out this tail.

Changing $\Delta E$ with the other parameters fixed shows the same thing. The first two energies are assumed.

| $\Delta E$ (eV) | $k_1/k_0$ |
|---|---|
| 0.10 | −10.3 % |
| 0.40 | 10.3 % |
| 0.710 | 29.5 % |

The first energy lies below the mean, and there the correction has the opposite sign.

### Repairing the formula

You can keep the constant-coupling integral and choose a better constant. Splitting the average of the square into a squared mean and a variance gives

$$
\frac{k}{k_0}=\big(1+\langle y_p\rangle_{\Delta E}\big)^2+\operatorname{Var}_{\Delta E}(y_p).
$$

The first term is the Condon rate with $V_0$ replaced by $V$ at the displacements $X_a$ and $X_L$. In this model it equals 1.317, and the variance adds 0.0015. For a single mode with sharp lines there is one $p$ at a given $\Delta E$, so the variance is zero and the crossing-point value of $V$ gives the full result for linear coupling.

So the quantity to check is $2\sum_j\eta_jX_j$, rather than $\eta_j$ by itself. For equal slopes in this model, keeping the first-order correction below 10 % requires $|\eta|<$ 0.010. A coupling computed at the initial minimum therefore needs its slope along both modes before it goes into the mid-gap capture rate.